**Germanium fraction from a transition-width ratio**

The program tests $x=\sqrt{L_0/L}$, where $x$ is the germanium fraction, $L$ the pyramid base width at the transition to domes, and $L_0$ that width for pure germanium. It solves the elastic half-space response symbolically and computes the pyramid relaxation constant both in real space and by a Fourier sum. It finds transition widths by root search on explicit energies and asserts that the formula recovers the input fractions, for equal energy and for equal chemical potential. The first-order error formula is compared with random sampling. For widths of 50 and 110 nm the output gives $x=0.674$ with a random error of 0.032. Corrections for lattice curvature, film modulus, surface energy, edges and growth temperature are each asserted to reproduce the measured width ratio in the energy model. For vertical grading, the program asserts that the locally built surface force gives the same relaxation as the height-integrated composition. A steep {113} pyramid stands in for the dome and the relaxation is taken in the small-slope limit, so the absolute widths are illustrative. For the steep shape this limit overstates the relaxed energy share, printed as 0.462, by about 12 percent. It also makes the relaxation scale as the square of the film modulus. Full elasticity gives a power near 1.1 for the difference between these two shapes, so the fraction with variable film modulus would be about 0.64 instead of 0.61, and the joint value about 0.69 instead of 0.66.

## Verification by program

```python
"""Germanium fraction from the pyramid-to-dome transition width on Si(001).

Result under test: x = sqrt(L0/L), where L is the pyramid base width at the
transition in the alloy and L0 is that width for pure germanium.
Assumptions: misfit = x*f_Ge, uniform composition, fixed moduli and surface
energies, self-similar shapes, no edge energy, one common transition criterion.
Other symbols: M = biaxial modulus, nu = Poisson ratio, h = island height,
J = integral of k*|h_k|^2 d^2k/(4 pi^2), j0 = J for unit base and unit slope.
Lengths are in nm, moduli in GPa, surface energies in J/m^2.
Then GPa*nm^3 and (J/m^2)*nm^2 are both 1e-18 J.
A steep {113} pyramid stands in for the dome in the explicit energy model,
which uses the small-slope limit of the elastic relaxation for both shapes.
"""
import numpy as np
import sympy as sp
from scipy.optimize import brentq
from scipy.constants import e as electron_charge

# Rough inputs for germanium-silicon islands
width_ref, error_ref = 50.0, 3.0
width_meas, error_meas = 110.0, 8.0
a_si, a_linear, a_quadratic = 0.5431, 0.0200, 0.0027
modulus_ge, modulus_si, poisson = 140.0, 180.0, 0.27
gamma_flat, gamma_105, gamma_steep = 1.00, 1.00, 1.10
slope_pyramid, slope_steep = 1 / 5, np.sqrt(2) / 3
misfit_ge = (a_linear + a_quadratic) / a_si

# Half-space response to a sinusoidal in-plane longitudinal force
X, Z = sp.symbols("X Z", real=True)
k, mu, nu, force = sp.symbols("k mu nu force", positive=True)
a, b, c, d = sp.symbols("a b c d")
u = (a + b * Z) * sp.exp(k * Z) * sp.cos(k * X)
w = (c + d * Z) * sp.exp(k * Z) * sp.sin(k * X)
div = sp.diff(u, X) + sp.diff(w, Z)
balance_x = (1 - 2*nu) * (sp.diff(u, X, 2) + sp.diff(u, Z, 2)) + sp.diff(div, X)
balance_z = (1 - 2*nu) * (sp.diff(w, X, 2) + sp.diff(w, Z, 2)) + sp.diff(div, Z)
poly_x = sp.expand(sp.simplify(balance_x / sp.exp(k * Z) / sp.cos(k * X)))
poly_z = sp.expand(sp.simplify(balance_z / sp.exp(k * Z) / sp.sin(k * X)))
equations = [p.coeff(Z, n) for p in (poly_x, poly_z) for n in (0, 1)]
shear = mu * (sp.diff(u, Z) + sp.diff(w, X)) / sp.cos(k * X)
normal = ((1 - nu) * sp.diff(w, Z) + nu * sp.diff(u, X)) / sp.sin(k * X)
equations += [sp.simplify(shear.subs(Z, 0)) - force,
              sp.simplify(normal.subs(Z, 0))]
solution = sp.solve(equations, [a, b, c, d], dict=True)[0]
assert sp.simplify(solution[a] - (1 - nu) * force / (mu * k)) == 0


# Shape constant in real space: potential of a uniformly charged triangle
def polygon_potential(px, py, vertices):
    total = np.zeros_like(px)
    for start, end in zip(vertices, np.roll(vertices, -1, axis=0)):
        length = np.hypot(*(end - start))
        tx, ty = (end - start) / length
        rx, ry = start[0] - px, start[1] - py
        distance = rx * ty - ry * tx
        along = rx * tx + ry * ty
        size = np.abs(distance)
        total += distance * (np.arcsinh((along + length) / size)
                             - np.arcsinh(along / size))
    return total


def shape_constant(order):
    nodes, weights = np.polynomial.legendre.leggauss(order)
    px = (0.25 * (nodes + 1))[:, None] * np.ones(order)[None, :]
    py = px * nodes[None, :]
    area = 0.25 * weights[:, None] * weights[None, :] * px
    facet = np.array([[0.0, 0.0], [0.5, -0.5], [0.5, 0.5]])
    same = np.sum(area * polygon_potential(px, py, facet))
    opposite = np.sum(area * polygon_potential(px, py, -facet))
    return 4 * (same - opposite) / (2 * np.pi)


j0 = shape_constant(80)
quadrature_shift = abs(j0 - shape_constant(40))
assert quadrature_shift < 1e-4 * j0

# Same constant from a Fourier sum in a large periodic box
box, points = 8.0, 1024
step = box / points
axis = (np.arange(points) + 0.5) * step - box / 2
gx, gy = np.meshgrid(axis, axis, indexing="ij")
kaxis = 2 * np.pi * np.fft.fftfreq(points, step)
kx, ky = np.meshgrid(kaxis, kaxis, indexing="ij")
kabs = np.hypot(kx, ky)


def fourier_J(height):
    transform = np.fft.fft2(height) * step**2
    return np.sum(kabs * np.abs(transform)**2) / box**2


def pyramid_height(base):
    return np.maximum(0, base / 2 - np.maximum(np.abs(gx), np.abs(gy)))


unit_height = pyramid_height(1.0)
j0_fourier = fourier_J(unit_height)
# Periodic images and the finite grid limit the agreement
assert abs(j0_fourier / j0 - 1) < 3e-3
size_ratio = fourier_J(pyramid_height(1.6)) / j0_fourier
assert abs(size_ratio / 1.6**3 - 1) < 5e-3


# Total energy difference, steep shape minus pyramid, at equal volume
def island_energy(base, slope, gamma, misfit, modulus, scale):
    surface = scale * base**2 * (gamma * np.sqrt(1 + slope**2) - gamma_flat)
    stress = modulus * misfit
    relaxed = stress**2 * (1 + poisson) / modulus_si * j0 * slope**2 * base**3
    return surface - relaxed


def energy_difference(base, misfit, modulus=modulus_ge, scale=1.0,
                      steep=gamma_steep, edge=0.0):
    volume = base**3 * slope_pyramid / 6
    steep_base = (6 * volume / slope_steep)**(1 / 3)
    return (island_energy(steep_base, slope_steep, steep, misfit, modulus, scale)
            - island_energy(base, slope_pyramid, gamma_105, misfit, modulus, scale)
            + edge * base)


def transition_width(misfit, **options):
    return brentq(lambda q: energy_difference(q, misfit, **options), 1, 5000)


def equal_potential_width(misfit):
    def slope_of_difference(q):
        dq = 1e-4 * q
        return (energy_difference(q + dq, misfit)
                - energy_difference(q - dq, misfit)) / (2 * dq)
    return brentq(slope_of_difference, 1, 5000)


model_ref = transition_width(misfit_ge)
potential_ref = equal_potential_width(misfit_ge)
assert abs(potential_ref / model_ref - 2 / 3) < 1e-5
for fraction in (0.4, 0.6, 0.85):
    alloy_width = transition_width(fraction * misfit_ge)
    assert abs(np.sqrt(model_ref / alloy_width) - fraction) < 1e-8
    alloy_width = equal_potential_width(fraction * misfit_ge)
    assert abs(np.sqrt(potential_ref / alloy_width) - fraction) < 1e-6

# Main inference and its random error
ratio = width_meas / width_ref
x_main = np.sqrt(width_ref / width_meas)
x_error = 0.5 * x_main * np.hypot(error_meas / width_meas, error_ref / width_ref)
rng = np.random.default_rng(7)
samples = np.sqrt(rng.normal(width_ref, error_ref, 400000)
                  / rng.normal(width_meas, error_meas, 400000))
# Linear propagation omits terms of second order in the relative errors
assert abs(samples.std() / x_error - 1) < 0.03
model_alloy = transition_width(x_main * misfit_ge)
assert abs(model_alloy / model_ref / ratio - 1) < 1e-8


# Corrections for composition-dependent properties
def curved_misfit(x):
    return (a_linear * x + a_quadratic * x**2) / a_si


def film_modulus(x):
    return modulus_si + (modulus_ge - modulus_si) * x


surface_rise = 0.20


def surface_scale(x):
    return 1 + surface_rise * (1 - x)


x_lattice = brentq(lambda x: curved_misfit(x) / misfit_ge - x_main, 0.1, 1)
x_modulus = brentq(lambda x: x * film_modulus(x) / modulus_ge - x_main, 0.1, 1)
x_surface = brentq(lambda x: x**2 - surface_scale(x) / ratio, 0.1, 1)
x_joint = brentq(lambda x: (curved_misfit(x) * film_modulus(x)
                 / misfit_ge / modulus_ge)**2 - surface_scale(x) / ratio, 0.1, 1)
checks = [transition_width(curved_misfit(x_lattice)),
          transition_width(x_modulus * misfit_ge, modulus=film_modulus(x_modulus)),
          transition_width(x_surface * misfit_ge, scale=surface_scale(x_surface)),
          transition_width(curved_misfit(x_joint), modulus=film_modulus(x_joint),
                           scale=surface_scale(x_joint))]
assert np.allclose(np.array(checks) / model_ref, ratio, rtol=1e-7)

# Edge energy as a share of the net surface cost at the reference transition
edge_share = 0.10
x_edge = np.sqrt((1 + edge_share / ratio) / (1 + edge_share) / ratio)
surface_coefficient = energy_difference(1.0, 0.0)
edge_energy = edge_share * surface_coefficient * model_ref * (1 + edge_share)
edge_ref = transition_width(misfit_ge, edge=edge_energy)
edge_alloy = transition_width(x_edge * misfit_ge, edge=edge_energy)
assert abs(edge_alloy / edge_ref / ratio - 1) < 1e-7

# Linear vertical grading; the volume mean of z/height is one quarter
grading = 0.30
relative_height = 2 * unit_height
mean_height = np.sum(relative_height**2 / 2) / np.sum(relative_height)
assert abs(mean_height - 0.25) < 1e-3


def integrated_fraction(mean):
    return 0.5 * ((mean - grading / 4) * relative_height
                  + grading * relative_height**2 / 2)


def equivalent_fraction(mean):
    return np.sqrt(fourier_J(integrated_fraction(mean)) / j0_fourier)


x_graded = brentq(lambda m: equivalent_fraction(m) - x_main, 0.3, 1.0, xtol=1e-6)
x_base, x_apex = x_graded - grading / 4, x_graded + 3 * grading / 4
assert 0 < x_base < x_apex < 1
# Build the surface force from the local fraction and facet gradient
inside = unit_height > 0
local_fraction = x_base + grading * relative_height
ax, ay = np.abs(gx), np.abs(gy)
tie = np.isclose(ax, ay, rtol=0, atol=1e-12)
weight_x = np.where(tie, 0.5, (ax > ay).astype(float))
force_x = -local_fraction * inside * weight_x * np.sign(gx)
force_y = -local_fraction * inside * (1 - weight_x) * np.sign(gy)
safe_k = np.where(kabs > 0, kabs, 1.0)
longitudinal = (kx * np.fft.fft2(force_x) + ky * np.fft.fft2(force_y)) / safe_k
force_J = np.sum(np.abs(longitudinal * step**2)**2 / safe_k) / box**2
# Sampling of the discontinuous facet gradient limits the agreement
assert abs(force_J / fourier_J(integrated_fraction(x_graded)) - 1) < 0.01

# Reference and sample grown at different temperatures
temperature_ref, temperature_meas, expansion_gap = 823.0, 923.0, 3.5e-6
hot_ref = misfit_ge + expansion_gap * (temperature_ref - 300)
hot_meas = misfit_ge + expansion_gap * (temperature_meas - 300)
x_thermal = x_main * hot_ref / hot_meas
thermal_ratio = (transition_width(x_thermal * hot_meas)
                 / transition_width(hot_ref))
assert abs(thermal_ratio / ratio - 1) < 1e-7

# Wrong width convention and sensitivity of an absolute prediction
base_ratio = (slope_pyramid / slope_steep)**(1 / 3)
x_wrong_width = np.sqrt(width_ref / (width_meas * base_ratio))
width_one_percent = transition_width(misfit_ge, steep=1.01 * gamma_steep)
width_change = 100 * (width_one_percent / model_ref - 1)
relaxed_pyramid = (modulus_ge / modulus_si * (1 + poisson)
                   * 6 * j0 * slope_pyramid)
relaxed_steep = relaxed_pyramid * slope_steep / slope_pyramid
assert 0 < relaxed_pyramid < relaxed_steep < 1
surface_ev = (surface_coefficient * model_ref**2) * 1e-18 / electron_charge

print(f"Reference width: {width_ref:.1f} +/- {error_ref:.1f} nm")
print(f"Measured width: {width_meas:.1f} +/- {error_meas:.1f} nm")
print(f"Width ratio L/L0: {ratio:.3f} (dimensionless)")
print(f"Inferred Ge fraction: {x_main:.4f} (dimensionless)")
print(f"Random error of fraction: {x_error:.4f} (dimensionless)")
print(f"Sampled error of fraction: {samples.std():.4f} (dimensionless)")
print(f"Pure Ge misfit: {100*misfit_ge:.3f} percent")
print(f"Inferred alloy misfit: {100*x_main*misfit_ge:.3f} percent")
print(f"Lattice a_Si, linear, quadratic: {a_si}, {a_linear}, {a_quadratic} nm")
print(f"Biaxial moduli Ge, Si: {modulus_ge:.0f}, {modulus_si:.0f} GPa")
print(f"Poisson ratio: {poisson:.2f} (dimensionless)")
print(f"Surface energies flat, 105, steep: {gamma_flat:.2f}, "
      f"{gamma_105:.2f}, {gamma_steep:.2f} J/m^2")
print(f"Facet slopes 105, 113: {slope_pyramid:.4f}, {slope_steep:.4f}")
print(f"Shape constant j0, real space: {j0:.6f} (dimensionless)")
print(f"Quadrature shift, order 40 to 80: {quadrature_shift:.2e}")
print(f"Shape constant j0, Fourier: {j0_fourier:.6f} (dimensionless)")
print(f"J ratio for 1.6 times width: {size_ratio:.4f}; cube: {1.6**3:.4f}")
print(f"Relaxed energy share, pyramid: {relaxed_pyramid:.3f}")
print(f"Relaxed energy share, steep stand-in: {relaxed_steep:.3f}")
print(f"Model width, pure Ge: {model_ref:.2f} nm")
print(f"Model width, inferred alloy: {model_alloy:.2f} nm")
print(f"Model equal-potential width, pure Ge: {potential_ref:.2f} nm")
print(f"Model net surface cost at Ge transition: {surface_ev:.1f} eV")
print(f"Model width change for +1% steep energy: {width_change:.2f} percent")
print(f"Fraction with curved lattice law: {x_lattice:.4f}")
print(f"Fraction with variable film modulus: {x_modulus:.4f}")
print(f"Assumed surface-energy rise, Ge to Si: {100*surface_rise:.0f} percent")
print(f"Fraction with variable surface energy: {x_surface:.4f}")
print(f"Fraction with these three jointly: {x_joint:.4f}")
print(f"Assumed edge share at reference: {100*edge_share:.0f} percent")
print(f"Fraction with edge energy: {x_edge:.4f}")
print(f"Assumed base-to-apex fraction rise: {grading:.2f}")
print(f"Volume-mean fraction with grading: {x_graded:.4f}")
print(f"Graded base and apex fractions: {x_base:.4f}, {x_apex:.4f}")
print(f"Growth temperatures, reference and sample: {temperature_ref:.0f}, "
      f"{temperature_meas:.0f} K")
print(f"Expansion coefficient difference: {expansion_gap:.2e} 1/K")
print(f"Fraction with thermal misfit: {x_thermal:.4f}")
print(f"Steep-to-pyramid base ratio at equal volume: {base_ratio:.4f}")
print(f"Fraction if steep base is used by mistake: {x_wrong_width:.4f}")
print("all assertions hold")
```

Running it gives:

```
Reference width: 50.0 +/- 3.0 nm
Measured width: 110.0 +/- 8.0 nm
Width ratio L/L0: 2.200 (dimensionless)
Inferred Ge fraction: 0.6742 (dimensionless)
Random error of fraction: 0.0318 (dimensionless)
Sampled error of fraction: 0.0320 (dimensionless)
Pure Ge misfit: 4.180 percent
Inferred alloy misfit: 2.818 percent
Lattice a_Si, linear, quadratic: 0.5431, 0.02, 0.0027 nm
Biaxial moduli Ge, Si: 140, 180 GPa
Poisson ratio: 0.27 (dimensionless)
Surface energies flat, 105, steep: 1.00, 1.00, 1.10 J/m^2
Facet slopes 105, 113: 0.2000, 0.4714
Shape constant j0, real space: 0.165371 (dimensionless)
Quadrature shift, order 40 to 80: 5.40e-08
Shape constant j0, Fourier: 0.165315 (dimensionless)
J ratio for 1.6 times width: 4.0903; cube: 4.0960
Relaxed energy share, pyramid: 0.196
Relaxed energy share, steep stand-in: 0.462
Model width, pure Ge: 47.13 nm
Model width, inferred alloy: 103.69 nm
Model equal-potential width, pure Ge: 31.42 nm
Model net surface cost at Ge transition: 1417.0 eV
Model width change for +1% steep energy: 6.72 percent
Fraction with curved lattice law: 0.6992
Fraction with variable film modulus: 0.6060
Assumed surface-energy rise, Ge to Si: 20 percent
Fraction with variable surface energy: 0.6945
Fraction with these three jointly: 0.6619
Assumed edge share at reference: 10 percent
Fraction with edge energy: 0.6573
Assumed base-to-apex fraction rise: 0.30
Volume-mean fraction with grading: 0.6505
Graded base and apex fractions: 0.5755, 0.8755
Growth temperatures, reference and sample: 823, 923 K
Expansion coefficient difference: 3.50e-06 1/K
Fraction with thermal misfit: 0.6688
Steep-to-pyramid base ratio at equal volume: 0.7514
Fraction if steep base is used by mistake: 0.7778
all assertions hold
```
